**Indentation ratio of a rigid sphere between pad and wafer**

For small, elastic, frictionless contact without adhesion, the depths satisfy δ_p/δ_w = (E_w/E_p)^(2/3), where E_p and E_w are the contact moduli of pad and wafer. For 100 MPa and 70 GPa the ratio is 78.8. The program asserts that the Hertz pressure, summed from point loads, gives the required parabolic displacement and the full load. It also solves the contact numerically for the true spherical shape and asserts agreement within 2% for both depths, their ratio and the 3/2 power law; the numerical ratio is 79.1. Minimizing the elastic energy at fixed total closure recovers the ratio without assuming equal forces. For a sphere of radius 500 nm under 400 nN, the output gives depths of 26.2 nm in the pad and 0.33 nm in the wafer. It also sizes particle compliance, pad softening, adhesion and asperity curvature from rough typical inputs.

## Verification by program

```python
"""
Result under test: a rigid sphere squeezed by one load between two elastic
half-spaces indents them in the ratio
    depth_pad / depth_wafer = (E_wafer / E_pad)**(2/3)
for small, frictionless, adhesion-free elastic contact.
E_pad, E_wafer : contact moduli E/(1-nu^2);  R : sphere radius;  F : load
depth : indentation at the lowest point;  a : contact-circle radius
Units: nm, nN, GPa (1 GPa = 1 nN/nm^2), and 1 J/m^2 = 1 nN/nm.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad, dblquad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import ellipe, ellipk

E_pad, E_wafer = 0.1, 70.0
R, F = 500.0, 400.0


def hertz_depth(modulus, load=F, radius=R):
    return (3 * load / (4 * modulus * np.sqrt(radius))) ** (2 / 3)


d_pad, d_wafer = hertz_depth(E_pad), hertz_depth(E_wafer)
a_pad, a_wafer = np.sqrt(R * d_pad), np.sqrt(R * d_wafer)
ratio = (E_wafer / E_pad) ** (2 / 3)

# --- Hertz pressure: sum point-load displacements over the contact circle
p0_pad = 2 * a_pad * E_pad / (np.pi * R)


def pressure(rho_squared):
    return p0_pad * np.sqrt(max(0.0, 1 - rho_squared / a_pad**2))


def reach(phi, r):
    return -r * np.cos(phi) + np.sqrt(a_pad**2 - (r * np.sin(phi))**2)


for fraction in (0.0, 0.5, 0.9):
    r = fraction * a_pad
    total, _ = dblquad(
        lambda s, phi: pressure(r*r + s*s + 2*r*s*np.cos(phi)),
        0, np.pi, 0, lambda phi: reach(phi, r), epsabs=1e-5, epsrel=1e-6)
    displacement = 2 * total / (np.pi * E_pad)
    assert abs(displacement - (d_pad - r*r / (2*R))) < 1e-3 * d_pad
load_sum = quad(lambda r: 2*np.pi*r*pressure(r*r), 0, a_pad)[0]
assert abs(load_sum / F - 1) < 1e-5


# --- numerical contact problem with the true spherical shape
def disc_displacement(r, c):
    """Surface displacement times modulus, unit pressure on disc radius c."""
    inside = r < c
    m = np.where(inside, r / c, c / r)**2
    u_in = c * ellipe(m)
    u_out = r * (ellipe(m) - (1 - m) * ellipk(m))
    return 4 / np.pi * np.where(inside, u_in, u_out)


# check the disc formula against point loads, summed along straight lines
direct_in = quad(lambda t: -0.6*np.cos(t)
                 + np.sqrt(1 - (0.6*np.sin(t))**2), 0, 2*np.pi)[0] / np.pi
half_angle = np.arcsin(1 / 1.7)
direct_out = quad(lambda t: 2*np.sqrt(max(0.0, 1 - (1.7*np.sin(t))**2)),
                  -half_angle, half_angle)[0] / np.pi
assert abs(direct_in - disc_displacement(0.6, 1.0)) < 1e-6
assert abs(direct_out - disc_displacement(1.7, 1.0)) < 1e-5

# one common grid of rings serves both faces
edges = np.concatenate(([0.0], np.geomspace(0.5, 260.0, 400)))
mids = 0.5 * (edges[1:] + edges[:-1])
areas = np.pi * np.diff(edges**2)
discs = disc_displacement(mids[:, None], edges[None, 1:])
kernel = discs.copy()
kernel[:, 1:] -= discs[:, :-1]
sphere_height = mids**2 / (R + np.sqrt(R**2 - mids**2))


def solve_contact(depth, modulus):
    """Find the rings in contact and the non-negative pressure on them."""
    touching = np.flatnonzero(sphere_height < depth)
    while True:
        p = np.linalg.solve(kernel[np.ix_(touching, touching)],
                            modulus * (depth - sphere_height[touching]))
        if np.all(p >= 0):
            break
        touching = touching[p >= 0]
    full = np.zeros(len(mids))
    full[touching] = p
    return full


def numerical_depth(modulus, load=F):
    return brentq(lambda d: areas @ solve_contact(d, modulus) - load,
                  0.02, 60.0, rtol=1e-7)


n_pad, n_wafer = numerical_depth(E_pad), numerical_depth(E_wafer)
n_ratio = n_pad / n_wafer
# 2 percent: ring width at the contact edge and finite depth of the sphere
assert abs(n_pad / d_pad - 1) < 0.02
assert abs(n_wafer / d_wafer - 1) < 0.02
assert abs(n_ratio / ratio - 1) < 0.02
for modulus, depth in ((E_pad, n_pad), (E_wafer, n_wafer)):
    p = solve_contact(depth, modulus)
    surface = kernel @ p / modulus
    # the sphere must nowhere cut through the deformed surface
    assert np.all(surface - (depth - sphere_height) > -5e-3 * depth)
    a_numeric = edges[1:][p > 0].max()
    assert abs(a_numeric / np.sqrt(R * depth) - 1) < 0.05
    # an eightfold smaller load must give a fourfold smaller depth
    assert abs(depth / numerical_depth(modulus, F / 8) / 4 - 1) < 0.02


# --- force balance: least elastic energy at fixed total closure
def stored_energy(depth, modulus):
    return quad(lambda d: 4/3 * modulus * np.sqrt(R) * d**1.5, 0, depth)[0]


closure = d_pad + d_wafer
best = minimize_scalar(
    lambda x: stored_energy(x, E_wafer) + stored_energy(closure - x, E_pad),
    bounds=(0.0, 0.1 * closure), method="bounded", options={"xatol": 1e-9})
energy_ratio_depths = (closure - best.x) / best.x
assert abs(energy_ratio_depths / ratio - 1) < 1e-3
U_pad, U_wafer = stored_energy(d_pad, E_pad), stored_energy(d_wafer, E_wafer)
assert abs(U_pad / (0.4 * F * d_pad) - 1) < 1e-6

mean_pad = F / (np.pi * a_pad**2)
mean_wafer = F / (np.pi * a_wafer**2)
assert abs(mean_wafer / mean_pad / ratio - 1) < 1e-9

# --- neglected effects, with rough typical inputs
E_particle = 200.0
E_series = 1 / (1 / E_wafer + 1 / E_particle)
approach_factor = (E_wafer / E_series) ** (2 / 3)
own_depth_factor = (E_series / E_wafer) ** (1 / 3)
n_approach = numerical_depth(E_series)
assert abs(n_approach / n_wafer / approach_factor - 1) < 0.02
assert abs(n_approach * E_series / E_wafer / n_wafer
           / own_depth_factor - 1) < 0.02

softening = 0.30
ratio_soft = hertz_depth(E_pad * (1 - softening)) / d_wafer

work_adhesion, z0 = 0.01, 0.3
pull = 2 * np.pi * work_adhesion * R


def attraction(h):
    return 8*work_adhesion/(3*z0) * ((z0/h)**3 - (z0/h)**9)


assert abs(quad(attraction, z0, np.inf)[0] / work_adhesion - 1) < 1e-6
summed_pull = quad(
    lambda r: 2*np.pi*r*attraction(z0 + r*r/(R + np.sqrt(R*R - r*r))),
    0, R, points=[5, 15, 40, 100], limit=200)[0]
assert abs(summed_pull / pull - 1) < 0.01
ratio_adhesion = d_pad / hertz_depth(E_wafer, F + pull)

R_asperity = 20000.0
ratio_asperity = hertz_depth(E_pad, F, 1/(1/R + 1/R_asperity)) / d_wafer

hardness, bond, density = 9.0, 0.16, 7000.0
weight = density * 4/3*np.pi*(R*1e-9)**3 * constants.g * 1e9
assert weight < 1e-5 * F and mean_wafer < 0.4 * hardness

print(f"Pad contact modulus: {E_pad*1000:.0f} MPa")
print(f"Wafer contact modulus: {E_wafer:.0f} GPa")
print(f"Modulus ratio (also linear-spring guess): {E_wafer/E_pad:.0f}")
print(f"Depth ratio pad/wafer, Hertz: {ratio:.2f}")
print(f"Depth ratio, numerical contact of true sphere: {n_ratio:.2f}")
print(f"Depth ratio, energy minimum: {energy_ratio_depths:.2f}")
print(f"Sphere radius: {R:.0f} nm")
print(f"Load: {F:.0f} nN")
print(f"Pad depth, Hertz: {d_pad:.2f} nm")
print(f"Wafer depth, Hertz: {d_wafer:.4f} nm")
print(f"Pad depth, numerical: {n_pad:.2f} nm")
print(f"Wafer depth, numerical: {n_wafer:.4f} nm")
print(f"Pad depth / radius: {d_pad/R:.4f}")
print(f"Wafer depth / radius: {d_wafer/R:.6f}")
print(f"Pad contact radius: {a_pad:.1f} nm")
print(f"Wafer contact radius: {a_wafer:.2f} nm")
print(f"Contact radius ratio: {a_pad/a_wafer:.2f}")
print(f"Mean pressure on pad: {mean_pad*1000:.2f} MPa")
print(f"Mean pressure on wafer: {mean_wafer*1000:.0f} MPa")
print(f"Pad share of elastic energy: {100*U_pad/(U_pad+U_wafer):.2f} %")
print("Neglected effects (rough inputs):")
print(f"Particle contact modulus: {E_particle:.0f} GPa")
print(f"Series modulus, wafer side: {E_series:.2f} GPa")
print(f"Wafer-side approach, factor: {approach_factor:.3f}")
print(f"Wafer's own depth, factor: {own_depth_factor:.3f}")
print(f"Ratio, pad depth / wafer-side approach: {ratio/approach_factor:.1f}")
print(f"Ratio, pad depth / wafer's own depth: {ratio/own_depth_factor:.1f}")
print(f"Pad softening: {100*softening:.0f} %")
print(f"Depth ratio with softened pad: {ratio_soft:.1f}")
print(f"Work of adhesion: {work_adhesion:.2f} J/m2")
print(f"Attraction to wafer, undeformed gap: {pull:.1f} nN")
print(f"Attraction / load: {100*pull/F:.1f} %")
print(f"Depth ratio, attraction only as added wafer load: {ratio_adhesion:.1f}")
print(f"Pad asperity radius: {R_asperity/1000:.0f} um")
print(f"Depth ratio with asperity curvature: {ratio_asperity:.1f}")
print(f"Wafer hardness: {hardness:.0f} GPa")
print(f"Mean wafer pressure / hardness: {mean_wafer/hardness:.3f}")
print(f"Particle density: {density:.0f} kg/m3")
print(f"Particle weight: {weight:.1e} nN")
print(f"Bond length for comparison: {bond:.2f} nm")
print(f"Wafer depth / bond length: {d_wafer/bond:.1f}")
print("ALL CHECKS PASSED")
```

Output:

```
Pad contact modulus: 100 MPa
Wafer contact modulus: 70 GPa
Modulus ratio (also linear-spring guess): 700
Depth ratio pad/wafer, Hertz: 78.84
Depth ratio, numerical contact of true sphere: 79.11
Depth ratio, energy minimum: 78.84
Sphere radius: 500 nm
Load: 400 nN
Pad depth, Hertz: 26.21 nm
Wafer depth, Hertz: 0.3324 nm
Pad depth, numerical: 26.30 nm
Wafer depth, numerical: 0.3324 nm
Pad depth / radius: 0.0524
Wafer depth / radius: 0.000665
Pad contact radius: 114.5 nm
Wafer contact radius: 12.89 nm
Contact radius ratio: 8.88
Mean pressure on pad: 9.72 MPa
Mean pressure on wafer: 766 MPa
Pad share of elastic energy: 98.75 %
Neglected effects (rough inputs):
Particle contact modulus: 200 GPa
Series modulus, wafer side: 51.85 GPa
Wafer-side approach, factor: 1.221
Wafer's own depth, factor: 0.905
Ratio, pad depth / wafer-side approach: 64.5
Ratio, pad depth / wafer's own depth: 87.1
Pad softening: 30 %
Depth ratio with softened pad: 100.0
Work of adhesion: 0.01 J/m2
Attraction to wafer, undeformed gap: 31.4 nN
Attraction / load: 7.9 %
Depth ratio, attraction only as added wafer load: 75.0
Pad asperity radius: 20 um
Depth ratio with asperity curvature: 79.5
Wafer hardness: 9 GPa
Mean wafer pressure / hardness: 0.085
Particle density: 7000 kg/m3
Particle weight: 3.6e-05 nN
Bond length for comparison: 0.16 nm
Wafer depth / bond length: 2.1
ALL CHECKS PASSED
```
